# How much of the lanthanide contraction is due to relativity?: a numerical check

```python
# Result under test: the lanthanide contraction Delta = R(La) - R(Lu) is mostly present
# in a nonrelativistic (NR) atom; the relativistic share s = 1 - Delta_NR/Delta_Dirac is
# below 1/2 for 5s, 5p, total-density and 6s size measures R. Its cause is the incomplete
# screening of each added proton by a 4f electron.
# Method: spherical spin-unpolarised LDA (Slater + VWN), point nucleus, radial Schroedinger
# or Dirac equation in even-tempered Gaussians with kinetic balance. Atomic units inside.
# n(r) = 4 pi r^2 rho; P, Q large and small radial functions; c = 1/alpha; x = ln r.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, solve_triangular
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf.dft import libxc

C = 1/sc.fine_structure
A = sc.physical_constants['Bohr radius'][0]*1e10
EV = sc.physical_constants['Hartree energy in eV'][0]
h = 0.025
x = np.arange(np.log(1e-8), np.log(70.0), h)
r = np.exp(x)
w = h*r

def basis(l, kap, amax, small):
    a = 0.006*1.5**np.arange(int(np.log(amax/0.006)/np.log(1.5)) + 1)
    e = np.exp(-np.outer(r*r, a))
    e[e < 1e-100] = 0.0
    g = r[:, None]**(l+1)*e
    dg = ((l+1+kap)*r[:, None]**l - 2*a*r[:, None]**(l+2))*e   # (d/dr + kappa/r) g
    nrm = np.sqrt(w @ g**2)
    g, dg = g/nrm, dg/nrm
    sw = np.sqrt(w)[:, None]
    R = np.linalg.qr(sw*g, mode='r')
    G = solve_triangular(R, g.T, trans='T').T
    DG = solve_triangular(R, dg.T, trans='T').T
    if not small:
        return G, 0.5*(DG*w[:, None]).T @ DG
    s = dg/np.sqrt(w @ dg**2)
    S = solve_triangular(np.linalg.qr(sw*s, mode='r'), s.T, trans='T').T
    return G, S, (DG*w[:, None]).T @ S

kappas = lambda l: [-1] if l == 0 else [l, -(l+1)]
BN = {l: basis(l, -(l+1), am, False) for l, am in enumerate([1e7, 1e7, 1e6, 1e5])}
BD = {k: basis(l, k, am, True) for l, am in enumerate([1e9, 1e9, 1e6, 1e5]) for k in kappas(l)}

def solve(V, shells, c=None):
    """orbitals: key (n,l) [j-averaged] or (n,l,kappa) -> [density, energy, K]"""
    out, wv = {}, (w*V)[:, None]
    for l in {s[1] for s in shells}:
        ns = [s[0] for s in shells if s[1] == l]
        k = max(ns) - l
        if c is None:
            G, T = BN[l]
            e, u = eigh(T + (G*wv).T @ G, subset_by_index=[0, k-1])
            P = G @ u
            for n in ns:
                d = P[:, n-l-1]**2
                out[n, l] = [d, e[n-l-1], 2*(e[n-l-1] - w @ (d*V))]
        else:
            for n in ns:
                out[n, l] = [0.0, 0.0, 0.0]
            for kap in kappas(l):
                G, S, K = BD[kap]
                m = K.shape[0]
                H = np.block([[(G*wv).T @ G, c*K], [c*K.T, (S*wv).T @ S - 2*c*c*np.eye(m)]])
                e, u = eigh(H, subset_by_index=[m, m+k-1])
                assert e[0] > -c*c
                P, Q = G @ u[:m], S @ u[m:]
                for n in ns:
                    i = n-l-1
                    o = [P[:, i]**2 + Q[:, i]**2, e[i], 2*c*u[:m, i] @ K @ u[m:, i]]
                    out[n, l, kap] = o
                    out[n, l] = [p + q*abs(kap)/(2*l+1) for p, q in zip(out[n, l], o)]
    return out

def cum(f):   # fourth-order cumulative integral over x
    d = np.gradient(f, h)
    return cumulative_trapezoid(f, dx=h, initial=0) - h*h/12*(d - d[0])

def hartree(n):
    o = cum(n)
    return cum(n*r)/r + o[-1] - o

def xc(n):
    res = libxc.eval_xc('LDA,VWN', np.maximum(n, 1e-30)/(4*np.pi*r*r), spin=0, deriv=1)
    return np.asarray(res[0]).ravel(), np.asarray(res[1][0]).ravel()

dens = lambda orb, sh: sum(f*orb[k][0] for k, f in sh.items())

def scf(vext, sh, n, c=None):
    Ns, Fs, sw = [], [], np.sqrt(w)
    for it in range(120):
        V = vext + hartree(n) + xc(n)[1]
        orb = solve(V, sh, c)
        F = dens(orb, sh) - n
        if w @ np.abs(F) < 1e-5:
            return dict(orb=orb, n=n + F, V=V, sh=sh, vext=vext)
        Ns, Fs = (Ns + [n])[-8:], (Fs + [F])[-8:]
        n = n + 0.3*F
        if len(Ns) > 1:   # Anderson mixing
            dN, dF = np.diff(Ns, axis=0).T, np.diff(Fs, axis=0).T
            gam = np.linalg.lstsq(dF*sw[:, None], F*sw, rcond=1e-10)[0]
            n = n - (dN + 0.3*dF) @ gam
    raise AssertionError('no SCF convergence')

XE = {(1,0):2, (2,0):2, (2,1):6, (3,0):2, (3,1):6, (3,2):10, (4,0):2, (4,1):6, (4,2):10, (5,0):2, (5,1):6}
def config(nf, neutral=False):
    sh = dict(XE)
    if nf: sh[4, 3] = nf
    if neutral: sh.update({(5, 2): 1, (6, 0): 2})
    return sh
def guess(Z, sh):   # Thomas-Fermi-like starting potential
    phi = 1/(1 + 0.536*r*Z**(1/3)/0.8853)**2
    return dens(solve(-np.maximum(Z*phi, Z - sum(sh.values()) + 1)/r, sh), sh)
rbar = lambda orb, k: A*(w @ (orb[k][0]*r))
def virial(a):
    n = a['n']; e, v = xc(n)
    K = sum(f*a['orb'][k][2] for k, f in a['sh'].items())
    return (K + w @ (n*(a['vext'] + 0.5*hartree(n) + 3*(v - e))))/K

# solver tests on the one-electron ion Z = 71 and on the 1s Hartree potential
Z = 71
test = [(1,0), (5,0), (2,1), (5,1), (5,2), (4,3)]
hn, hd = solve(-Z/r, test), solve(-Z/r, test, C)
for n, l in test:
    assert abs(hn[n, l][1]/(-Z*Z/(2*n*n)) - 1) < 1e-4
    assert abs(rbar(hn, (n, l))/A/((3*n*n - l*(l+1))/(2*Z)) - 1) < 1e-3
    for k in kappas(l):
        g = np.sqrt(k*k - (Z/C)**2)
        assert abs(hd[n, l, k][1]/(C*C*((1 + (Z/C/(n - abs(k) + g))**2)**-0.5 - 1)) - 1) < 1e-4
g1 = np.sqrt(1 - (Z/C)**2)
assert abs(rbar(hd, (1, 0))/A/((2*g1 + 1)/(2*Z)) - 1) < 1e-3
assert np.abs(r*hartree(4*r*r*np.exp(-2*r)) - (1 - (1 + r)*np.exp(-2*r))).max() < 1e-6
print(f"c = {C:.3f} au, bohr = {A:.5f} A, hartree = {EV:.4f} eV")
print(f"Z*alpha: La {57/C:.4f}, Lu {71/C:.4f}; (71/57)^2 = {(71/57)**2:.3f}")
print(f"Z=71 1s: gamma {g1:.4f}, contraction {1-rbar(hd,(1,0))/rbar(hn,(1,0)):.4f}, (Za)^2/3 {(Z/C)**2/3:.4f}")

# nonrelativistic series of 3+ ions
ser, n0 = {}, guess(57, config(0))
for nf in range(0, 15, 2):
    ser[nf] = scf(-(57 + nf)/r, config(nf), n0)
    n0 = ser[nf]['n']*(56 + nf)/(54 + nf)
r5p = np.array([rbar(ser[k]['orb'], (5, 1)) for k in ser])
assert np.all(np.diff(r5p) < 0)
print("NR <r>5p (A), Z=57,59,..,71:", " ".join(f"{v:.4f}" for v in r5p))
N = {'La3': ser[0], 'Lu3': ser[14]}
for nm, Zs, nf in (('La', 57, 0), ('Lu', 71, 14)):
    N[nm] = scf(-Zs/r, config(nf, True), guess(Zs, config(nf, True)))
D = {k: scf(a['vext'], a['sh'], a['n'], C) for k, a in N.items()}
vmax = max(abs(virial(a)) for a in list(N.values()) + list(D.values()))
assert vmax < 1e-4
print(f"largest relative virial residual: {vmax:.1e}")

# one added proton plus one 4f electron, in the NR Lu3+ potential
Lu, La = N['Lu3'], N['La3']
nf4, n5p = Lu['orb'][4, 3][0], Lu['orb'][5, 1][0]
vf = hartree(nf4); dV = vf - 1/r
shell = -np.maximum(1/r[:, None] - 1/r[None, :], 0.0) @ (w*nf4)
assert np.abs(r*(dV - shell)).max() < 1e-3 and (r*dV).max() < 1e-6
eta = 0.01
op, om = solve(Lu['V'] + eta*dV, [(5, 1)]), solve(Lu['V'] - eta*dV, [(5, 1)])
de, defd = w @ (n5p*dV), (op[5, 1][1] - om[5, 1][1])/(2*eta)
dr = (rbar(op, (5, 1)) - rbar(om, (5, 1)))/(2*eta)
sig = (w @ (n5p*vf))/(w @ (n5p/r))
assert abs(defd/de - 1) < 1e-3 and de < 0 and dr < 0 and 0 < sig < 1
print(f"Lu3+ NR: <r>4f {rbar(Lu['orb'],(4,3)):.4f} A, 5p <1/r> energy {EV*(w@(n5p/r)):.3f} eV, sigma {sig:.4f}")
print(f"5p shift per step: <dV> {EV*de:.4f} eV, finite difference {EV*defd:.4f} eV")
DN = r5p[0] - r5p[-1]
print(f"<r>5p change per step: unrelaxed {dr:.4f} A, mean self-consistent {-DN/14:.4f} A")

# counterfactual: 54 electrons, 71 protons, frozen 4f charge of adjustable size
scan, n0 = [], Lu['n'] - 14*nf4
for lam in (1.0, 0.5, 0.25, 0.1):
    rv = np.interp(x - np.log(lam), x, r*vf, right=1.0)
    a = scf((-71 + 14*rv)/r, XE, n0); n0 = a['n']
    scan.append(r5p[0] - rbar(a['orb'], (5, 1)))
    print(f"4f size factor {lam:.2f}: 5p contraction {scan[-1]:.4f} A = {scan[-1]/DN:.3f} of full NR")
bare = r5p[0] - rbar(scf(-71/r, XE, Lu['n'] - 14*nf4)['orb'], (5, 1))
print(f"no 4f shell (Lu17+): 5p contraction {bare:.4f} A = {bare/DN:.3f} of full NR")
assert np.all(np.diff(scan) < 0) and 0 < scan[-1] < 0.3*scan[0]
assert 0.55 < scan[0]/DN < 1.05 and bare > 1.2*DN

# 1/c^2 law and NR limit of the self-consistent Dirac ion
lim = [m*m*(rbar(Lu['orb'], (5, 0)) - rbar(scf(Lu['vext'], Lu['sh'], Lu['n'], m*C)['orb'], (5, 0))) for m in (4, 8)]
assert lim[1] > 0 and abs(lim[0]/lim[1] - 1) < 0.05
print(f"Lu3+ 5s m^2*delta(m*c): m=4 {lim[0]:.4f} A, m=8 {lim[1]:.4f} A")

# size measures and shares
def peak(a):
    f = a['orb'][5, 1][0]; i = f.argmax()
    return A*np.exp(x[i] - 0.5*h*(f[i+1] - f[i-1])/(f[i+1] - 2*f[i] + f[i-1]))
def r_one(a):
    o = cum(a['n']*r); o = o[-1] - o - 1.0; i = np.argmax(o < 0)
    return A*np.exp(brentq(CubicSpline(x[i-4:i+4], o[i-4:i+4]), x[i-1], x[i]))
mean = lambda k: (lambda a: rbar(a['orb'], k if k in a['orb'] else k[:2]))
meas = [('<r>5s ion', mean((5,0)), '3'), ('<r>5p ion', mean((5,1)), '3'),
        ('<r>5p1/2 ion', mean((5,1,1)), '3'), ('<r>5p3/2 ion', mean((5,1,-2)), '3'),
        ('peak 5p ion', peak, '3'), ('R(1 e outside)', r_one, '3'),
        ('<r>6s atom', mean((6,0)), ''), ('<r>5d atom', mean((5,2)), '')]
print("measure | La NR, Lu NR, La D, Lu D | Delta NR, Delta D (A) | share")
sh_, val = {}, {}
for nm, f, q in meas:
    a, b, c_, d = val[nm] = f(N['La'+q]), f(N['Lu'+q]), f(D['La'+q]), f(D['Lu'+q])
    sh_[nm] = 1 - (a - b)/(c_ - d)
    print(f"{nm} | {a:.4f} {b:.4f} {c_:.4f} {d:.4f} | {a-b:.4f} {c_-d:.4f} | {sh_[nm]:.3f}")
    if '5d' not in nm:
        assert a > b and c_ > d and abs(sh_[nm]) < 0.5
assert sh_['<r>5s ion'] > 0 and sh_['<r>6s atom'] > 0
assert sh_['<r>5p1/2 ion'] > sh_['<r>5p3/2 ion']
a, b, c_, d = val['<r>5d atom']
assert c_ > a and d > b
print("measure | delta La, delta Lu, difference (A) | fractional La, Lu")
for nm, (a, b, c_, d) in val.items():
    print(f"{nm} | {a-c_:.4f} {b-d:.4f} {(b-d)-(a-c_):.4f} | {1-c_/a:.4f} {1-d/b:.4f}")
for nm in ('<r>5s ion', '<r>6s atom'):
    a, b, c_, d = val[nm]
    assert 1 - d/b > 1 - c_/a > 0
print(f"Delta <r>5p ion in bohr: NR {DN/A:.4f}, Dirac {(val['<r>5p ion'][2]-val['<r>5p ion'][3])/A:.4f}")

# direct (frozen NR potential) and indirect parts of delta = R_NR - R_Dirac
fr = {k: solve(a['V'], a['sh'], C) for k, a in N.items()}
print("orbital | La direct, indirect | Lu direct, indirect (A)")
for nm, k, q in (('5s ion', (5,0), '3'), ('5p ion', (5,1), '3'), ('6s atom', (6,0), ''), ('5d atom', (5,2), '')):
    p = []
    for el in ('La'+q, 'Lu'+q):
        p += [rbar(N[el]['orb'], k) - rbar(fr[el], k), rbar(fr[el], k) - rbar(D[el]['orb'], k)]
    if k[1] == 0: assert p[0] > 0 and p[2] > 0
    if k[1] == 2: assert p[1] < 0 and p[3] < 0
    print(f"{nm} | {p[0]:.4f} {p[1]:.4f} | {p[2]:.4f} {p[3]:.4f}")
f0, f1, f2 = rbar(Lu['orb'], (4,3)), rbar(fr['Lu3'], (4,3)), rbar(D['Lu3']['orb'], (4,3))
assert f2 > f0 and f1 - f0 < 0.25*(f2 - f0)
print(f"Lu3+ <r>4f: NR {f0:.4f}, Dirac in NR potential {f1:.4f}, Dirac SCF {f2:.4f} A")
for k in ('La3', 'Lu3'):
    print(f"{k}+ eps 5p (eV): NR {EV*N[k]['orb'][5,1][1]:.2f}, p1/2 {EV*D[k]['orb'][5,1,1][1]:.2f}, p3/2 {EV*D[k]['orb'][5,1,-2][1]:.2f}")
print("success")
```

Running it gives:

```
c = 137.036 au, bohr = 0.52918 A, hartree = 27.2114 eV
Z*alpha: La 0.4159, Lu 0.5181; (71/57)^2 = 1.552
Z=71 1s: gamma 0.8553, contraction 0.0965, (Za)^2/3 0.0895
NR <r>5p (A), Z=57,59,..,71: 0.9383 0.9007 0.8685 0.8400 0.8144 0.7911 0.7696 0.7497
largest relative virial residual: 5.5e-07
Lu3+ NR: <r>4f 0.3641 A, 5p <1/r> energy 24.896 eV, sigma 0.8495
5p shift per step: <dV> -3.7469 eV, finite difference -3.7469 eV
<r>5p change per step: unrelaxed -0.0319 A, mean self-consistent -0.0135 A
4f size factor 1.00: 5p contraction 0.1773 A = 0.940 of full NR
4f size factor 0.50: 5p contraction 0.0962 A = 0.510 of full NR
4f size factor 0.25: 5p contraction 0.0651 A = 0.345 of full NR
4f size factor 0.10: 5p contraction 0.0316 A = 0.168 of full NR
no 4f shell (Lu17+): 5p contraction 0.4244 A = 2.250 of full NR
Lu3+ 5s m^2*delta(m*c): m=4 0.0511 A, m=8 0.0510 A
measure | La NR, Lu NR, La D, Lu D | Delta NR, Delta D (A) | share
<r>5s ion | 0.8472 0.6718 0.8137 0.6170 | 0.1754 0.1966 | 0.108
<r>5p ion | 0.9383 0.7497 0.9279 0.7237 | 0.1887 0.2041 | 0.076
<r>5p1/2 ion | 0.9383 0.7497 0.9028 0.6871 | 0.1887 0.2157 | 0.125
<r>5p3/2 ion | 0.9383 0.7497 0.9404 0.7420 | 0.1887 0.1984 | 0.049
peak 5p ion | 0.8418 0.6533 0.8303 0.6283 | 0.1885 0.2020 | 0.067
R(1 e outside) | 1.2712 1.0512 1.2531 1.0294 | 0.2200 0.2237 | 0.017
<r>6s atom | 2.4107 2.0777 2.3157 1.9111 | 0.3331 0.4046 | 0.177
<r>5d atom | 1.5111 1.3944 1.5866 1.5241 | 0.1167 0.0625 | -0.867
measure | delta La, delta Lu, difference (A) | fractional La, Lu
<r>5s ion | 0.0336 0.0548 0.0212 | 0.0396 0.0815
<r>5p ion | 0.0105 0.0260 0.0155 | 0.0112 0.0346
<r>5p1/2 ion | 0.0355 0.0626 0.0271 | 0.0379 0.0835
<r>5p3/2 ion | -0.0020 0.0077 0.0097 | -0.0022 0.0102
peak 5p ion | 0.0115 0.0250 0.0135 | 0.0136 0.0383
R(1 e outside) | 0.0182 0.0219 0.0037 | 0.0143 0.0208
<r>6s atom | 0.0951 0.1666 0.0715 | 0.0394 0.0802
<r>5d atom | -0.0755 -0.1297 -0.0542 | -0.0500 -0.0930
Delta <r>5p ion in bohr: NR 0.3565, Dirac 0.3858
orbital | La direct, indirect | Lu direct, indirect (A)
5s ion | 0.0472 -0.0137 | 0.0661 -0.0114
5p ion | 0.0302 -0.0197 | 0.0444 -0.0184
6s atom | 0.1639 -0.0688 | 0.2455 -0.0789
5d atom | 0.0344 -0.1099 | 0.0760 -0.2057
Lu3+ <r>4f: NR 0.3641, Dirac in NR potential 0.3570, Dirac SCF 0.3794 A
La3+ eps 5p (eV): NR -44.62, p1/2 -46.78, p3/2 -44.07
Lu3+ eps 5p (eV): NR -56.10, p1/2 -63.36, p3/2 -56.21
success
```
